# Conductance per surface atom between two simple-cubic half-crystals with offset site energies: a program that tests the result

```python
"""Conductance per surface atom of a contact between two simple-cubic half-crystals.

Result under test (one s orbital per site, conserved transverse wavevector):
  G/N = (2e^2/h) * integral ds D(s) T(s),   D(s) = K(m=1-s^2/4)/pi^2
  T = 4 lam sin(qL) sin(qR) / (1 + lam^2 - 2 lam cos(qL+qR))
  s = cos(kx a)+cos(ky a), cos(q) = u - s, u = (eps-E)/(2t), lam = tc^2/(tL tR)
eps: site energy, -t: hopping in a crystal, -tc: bond across the contact (eV).
A contact is the tuple (epsL, epsR, tL, tR, tc). Channels with |u-s|>1 are closed.
"""
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ellipkm1


def reduced(E, contact):
    epsL, epsR, tL, tR, tc = contact
    return (epsL - E) / (2 * tL), (epsR - E) / (2 * tR)


def angle(cosine):
    return np.arccos(np.clip(cosine, -1.0, 1.0))


def density(s):
    return ellipkm1(s * s / 4) / np.pi**2


def chain_T(s, E, contact):
    """Closed form for the sharp contact."""
    uL, uR = reduced(E, contact)
    lam = contact[4]**2 / (contact[2] * contact[3])
    qL, qR = angle(uL - s), angle(uR - s)
    return (4 * lam * np.sin(qL) * np.sin(qR)
            / (1 + lam**2 - 2 * lam * np.cos(qL + qR)))


def layered_T(s, E, contact, bend):
    """Green-function transmission with shifted site energies in the first right layers."""
    uL, uR = reduced(E, contact)
    tL, tR, tc = contact[2:]
    gL = -np.exp(1j * angle(uL - s)) / tL
    gR = -np.exp(1j * angle(uR - s)) / tR
    for shift in bend[::-1]:
        gR = 1 / (-2 * tR * (uR - s) - shift - tR**2 * gR)
    return 4 * tc**2 * gL.imag * gR.imag / abs(1 - tc**2 * gL * gR)**2


def matching_T(s, E, contact, bend=()):
    """Same quantity from the scattering wavefunction, without Green functions."""
    uL, uR = reduced(E, contact)
    tL, tR, tc = contact[2:]
    qL, qR = np.arccos(uL - s), np.arccos(uR - s)
    m = len(bend)
    A = np.zeros((m + 2, m + 2), complex)
    b = np.zeros(m + 2, complex)
    # unknowns: reflected amplitude, amplitudes on shifted layers, transmitted amplitude
    A[0, 0] = tL * np.exp(-1j * qL)
    b[0] = -tL * np.exp(1j * qL)
    A[0, 1] = -tc
    for j in range(1, m + 1):
        A[j, j] = -2 * tR * np.cos(qR) - bend[j - 1]
        A[j, j - 1] = tc if j == 1 else tR
        A[j, j + 1] = tR
        if j == 1:
            b[j] = -tc
    A[m + 1, m + 1] = tR * np.exp(-1j * qR)
    A[m + 1, m] = -(tc if m == 0 else tR)
    if m == 0:
        b[1] = tc
    amplitude = np.linalg.solve(A, b)[-1]
    return abs(amplitude)**2 * tR * np.sin(qR) / (tL * np.sin(qL))


def integrate(f, lo, hi):
    """Quadrature split at s=0, where the density has a logarithmic peak."""
    if hi <= lo:
        return 0.0
    cuts = [lo, 0.0, hi] if lo < 0 < hi else [lo, hi]
    return sum(quad(f, p, q, epsabs=1e-13, epsrel=1e-8, limit=200)[0]
               for p, q in zip(cuts[:-1], cuts[1:]))


def window(E, contact):
    uL, uR = reduced(E, contact)
    return max(-2, uL - 1, uR - 1), min(2, uL + 1, uR + 1)


def per_atom(E, contact, bend=None):
    """Conductance per surface atom in units of 2e^2/h."""
    lo, hi = window(E, contact)
    if bend is None:
        return integrate(lambda s: density(s) * chain_T(s, E, contact), lo, hi)
    return integrate(lambda s: density(s) * layered_T(s, E, contact, bend), lo, hi)


def real_space_T(E, contact, M=5, eta=1e-6):
    """Total transmission of an M x M periodic cross-section, all in real space."""
    epsL, epsR, tL, tR, tc = contact
    one = np.eye(M * M)
    ring = np.roll(np.eye(M), 1, axis=0) + np.roll(np.eye(M), -1, axis=0)
    neighbours = np.kron(ring, np.eye(M)) + np.kron(np.eye(M), ring)
    z = (E + 1j * eta) * one

    def surface(eps, t):
        bulk = (eps * one - t * neighbours).astype(complex)
        surf, al, be = bulk.copy(), -t * one + 0j, -t * one + 0j
        for _ in range(45):
            g = np.linalg.inv(z - bulk)
            agb, bga = al @ g @ be, be @ g @ al
            surf, bulk = surf + agb, bulk + agb + bga
            al, be = al @ g @ al, be @ g @ be
        return np.linalg.inv(z - surf)

    sigL, sigR = tL**2 * surface(epsL, tL), tR**2 * surface(epsR, tR)
    hL, hR = epsL * one - tL * neighbours, epsR * one - tR * neighbours
    G = np.linalg.inv(np.block([[z - hL - sigL, tc * one], [tc * one, z - hR - sigR]]))
    G12 = G[:M * M, M * M:]
    gamL, gamR = 1j * (sigL - sigL.conj().T), 1j * (sigR - sigR.conj().T)
    return np.trace(gamL @ G12 @ gamR @ G12.conj().T).real


# ---- tests of the general result ----
# surface Green function against diagonalization of a long finite chain
hop, z_test, sites = 1.3, 0.7 + 0.08j, 700
levels, vectors = eigh_tridiagonal(np.zeros(sites), -hop * np.ones(sites - 1))
g_sum = np.sum(vectors[0]**2 / (z_test - levels))
g_closed = -np.exp(1j * np.arccos(-z_test / (2 * hop))) / hop
assert abs(g_sum - g_closed) < 1e-8

# sum over independent chains against the real-space slab
general = (0.3, -0.4, 1.0, 0.7, 0.6)
k5 = 2 * np.pi * np.arange(5) / 5
s5 = np.cos(k5)[:, None] + np.cos(k5)[None, :]
slab_real, slab_chain = real_space_T(0.2, general), chain_T(s5, 0.2, general).sum()
assert slab_chain > 0.5 and abs(slab_real - slab_chain) < 1e-4

# equal hoppings: offset below 4t can conduct, from 4t to 12t is closed though bands overlap
open_pair, shut_pair = (-0.56, 3.04, 1, 1, 0.8), (-0.56, 3.84, 1, 1, 0.8)
slab_open, slab_shut = real_space_T(0.0, open_pair), real_space_T(0.0, shut_pair)
assert abs(slab_open - chain_T(s5, 0.0, open_pair).sum()) < 1e-4 and slab_open > 0.1
assert abs(slab_shut) < 1e-4
assert all(np.any(abs(u - s5) < 1) for u in reduced(0.0, shut_pair))

# closed transmission and layered transmission against wavefunction matching
for s_try in (-0.8, -0.3, 0.2, 0.5):
    assert abs(chain_T(s_try, 0.2, general) - matching_T(s_try, 0.2, general)) < 1e-11
    steps = np.array([0.9, 0.5, 0.1])
    assert abs(layered_T(s_try, 0.2, general, steps)
               - matching_T(s_try, 0.2, general, steps)) < 1e-11
assert abs(matching_T(0.4, 0.1, (0.2, 0.2, 1, 1, 1)) - 1) < 1e-12

# ---- worked example: illustrative metal (not a silicide) on a one-valley model of n-silicon ----
a = 3.84                      # angstrom
tL, tR, tc = 2.0, 0.8, 1.2    # eV
depthL, depthR = 5.0, 0.1     # band bottoms below the Fermi level E=0, eV
contact = (6 * tL - depthL, 6 * tR - depthR, tL, tR, tc)
uL, uR = reduced(0.0, contact)
lam = tc**2 / (tL * tR)
lo, hi = window(0.0, contact)
G_atom = per_atom(0.0, contact)
channels = integrate(density, lo, hi)
G0 = 2 * c.e**2 / c.h
area_cm2 = (a * 1e-8)**2


def resistivity(g):
    return area_cm2 / (G0 * g)


# one-dimensional integral against a direct sum over the surface Brillouin zone
kk = np.cos((np.arange(2000) + 0.5) * np.pi / 2000)
s_grid = kk[:, None] + kk[None, :]
for E_try, pair, value in ((0.0, contact, G_atom), (0.2, general, per_atom(0.2, general))):
    assert abs(chain_T(s_grid, E_try, pair).mean() / value - 1) < 1e-3
del s_grid

# best bond found from wavefunction matching
best = minimize_scalar(lambda b: -matching_T(2.0, 0.0, contact[:4] + (b,)),
                       bounds=(0.3, 3.0), method="bounded", options={"xatol": 1e-7})
assert abs(best.x - np.sqrt(tL * tR)) < 1e-3


def pocket_law(delta):
    qL = np.arccos(uL - 2)
    A = 4 * lam * np.sin(qL) / abs(1 - lam * np.exp(1j * qL))**2
    return A * np.sqrt(2) * delta**1.5 / (3 * np.pi)


tiny = 1e-4
tiny_contact = (contact[0], 2 * tR * (3 - tiny), tL, tR, tc)
assert abs(per_atom(0.0, tiny_contact) / pocket_law(tiny) - 1) < 0.02


# electrons per atom in the right crystal, both spins, at zero temperature
def filling(E):
    u = reduced(E, contact)[1]
    return 2 * integrate(lambda s: density(s) * angle(u - s) / np.pi, max(-2, u - 1), 2)


hbar2_2m = c.hbar**2 / (2 * c.m_e) / c.e * 1e20     # eV angstrom^2
mass = hbar2_2m / (tR * a**2)
n_atom = filling(0.0)
n_cm3 = n_atom / (a * 1e-8)**3
k_fermi = np.sqrt(depthR * mass / hbar2_2m)
assert abs(n_atom / a**3 / (k_fermi**3 / (3 * np.pi**2)) - 1) < 0.02

# ---- neglected effects ----
# six anisotropic valleys: projected Fermi ellipses relative to the model's circle
m_t, m_l, valleys = 0.19, 0.92, 6                   # rough silicon masses
valley_ratio = (2 * m_t + 4 * np.sqrt(m_t * m_l)) / mass
p = (np.arange(1500) + 0.5) / 1500 * 1.0            # quarter plane, energy unit 1/2


def ellipse_count(mx, my):
    return np.mean(p[:, None]**2 / mx + p[None, :]**2 / my < 1)


count_ratio = ((2 * ellipse_count(m_t, m_t) + 4 * ellipse_count(m_t, m_l))
               / ellipse_count(mass, mass))
assert abs(count_ratio / valley_ratio - 1) < 5e-3

# depletion barrier placed on the chain layer by layer
eps_r, height = 11.7, 0.6                           # rough permittivity, barrier in eV
doping = valleys * n_cm3 * 1e6                      # per m^3


def depletion(barrier):
    bending = barrier + depthR
    width = np.sqrt(2 * eps_r * c.epsilon_0 * bending / (c.e * doping))
    x = np.linspace(0, width, 2001)
    drop = np.trapezoid(x, x) if hasattr(np, "trapezoid") else np.trapz(x, x)
    assert abs(drop * c.e * doping / (eps_r * c.epsilon_0) / bending - 1) < 1e-6
    layer = (np.arange(int(width * 1e10 / a) + 2) + 0.5) * a * 1e-10
    layer = layer[layer < width]
    return width * 1e10, 2 * bending / width, bending * (1 - layer / width)**2


width, field, bend = depletion(height)
lowering = np.sqrt(c.e * field / (4 * np.pi * eps_r * c.epsilon_0))
x_max = lowering / (2 * field) * 1e10
x_scan = np.linspace(0.05, 20, 200001) * 1e-10      # image potential plus uniform field
scan = -c.e / (16 * np.pi * eps_r * c.epsilon_0 * x_scan) - field * x_scan
assert abs(-scan.max() / lowering - 1) < 1e-5
assert abs(x_scan[scan.argmax()] * 1e10 / x_max - 1) < 1e-2
width_low, field_low, bend_low = depletion(height - lowering)
G_bar, G_low = per_atom(0.0, contact, bend), per_atom(0.0, contact, bend_low)

# room temperature at fixed electron density; barrier profile fixed relative to the right band,
# so its height above the Fermi level changes as mu shifts
T_room = 300.0
kT = c.k * T_room / c.e
x, w = np.polynomial.legendre.leggauss(100)
E_top = 0.9
E_nodes = -depthR + (x + 1) * (E_top + depthR) / 2
w = w * (E_top + depthR) / 2
n_nodes = np.array([filling(E) for E in E_nodes])
G_nodes = np.array([per_atom(E, contact) for E in E_nodes])
B_nodes = np.array([per_atom(E, contact, bend) for E in E_nodes])


def thermal(values, mu):
    return np.sum(w * values / (4 * kT * np.cosh((E_nodes - mu) / (2 * kT))**2))


mu = brentq(lambda m: thermal(n_nodes, m) - n_atom, -depthR, depthR)
G_room, B_room = thermal(G_nodes, mu), thermal(B_nodes, mu)
cos_k = np.cos((np.arange(130) + 0.5) * np.pi / 130)
band = contact[1] - 2 * tR * (cos_k[:, None, None] + cos_k[None, :, None] + cos_k)
n_direct = 2 * np.mean(1 / (np.exp((band - mu) / kT) + 1))
assert abs(n_direct / n_atom - 1) < 2e-3

# ---- printed numbers ----
print(f"lattice constant a = {a:.2f} angstrom")
print(f"hoppings tL, tR, tc = {tL:.1f}, {tR:.1f}, {tc:.1f} eV")
print(f"site energies epsL, epsR (Fermi level 0) = {contact[0]:.2f}, {contact[1]:.2f} eV")
print(f"band bottoms below Fermi level L, R = {depthL:.1f}, {depthR:.1f} eV")
print(f"uL, uR, lambda = {uL:.4f}, {uR:.4f}, {lam:.4f} (no unit)")
print(f"open window in s = {lo:.4f} to {hi:.4f} (no unit)")
print(f"qL, qR at s=2 = {np.arccos(uL-2):.4f}, {np.arccos(uR-2):.4f} rad")
for s_show in (2.0, 1.98, 1.96, 1.94):
    print(f"T at s={s_show:.2f} = {chain_T(s_show, 0.0, contact):.4f} (no unit)")
print(f"density D(2) = {density(2.0):.5f} (no unit)")
print(f"open channels per atom = {channels:.6f} (no unit)")
print(f"conductance per atom = {G_atom:.6f} x 2e^2/h")
print(f"mean transmission of open channels = {G_atom/channels:.4f} (no unit)")
print(f"small-pocket estimate = {pocket_law(3-uR):.6f} x 2e^2/h")
print(f"2e^2/h = {G0:.6e} S")
print(f"conductance per atom = {G0*G_atom:.4e} S")
print(f"area per atom = {a*a:.3f} angstrom^2")
print(f"contact resistivity = {resistivity(G_atom):.3e} ohm cm2")
print(f"resistivity if all open channels had T=1 = {resistivity(channels):.3e} ohm cm2")
print(f"best bond tc from matching = {best.x:.4f} eV")
G_best = per_atom(0.0, contact[:4] + (np.sqrt(tL * tR),))
print(f"conductance per atom at best bond = {G_best:.6f} x 2e^2/h")
print("equal hoppings t=tc, energy midway between the site energies:")
for offset in (0, 1, 2, 3, 3.9, 4):
    value = per_atom(0.0, (-offset / 2, offset / 2, 1, 1, 1))
    print(f"  offset {offset:.1f} t: conductance per atom = {value:.5f} x 2e^2/h")
print(f"5x5 slab, general case: real space {slab_real:.5f}, chains {slab_chain:.5f}")
print(f"5x5 slab, offset 3.6 t: total transmission {slab_open:.5f}")
print(f"5x5 slab, offset 4.4 t: total transmission {slab_shut:.1e}")
print(f"effective mass of right band = {mass:.3f} electron masses")
print(f"electron density, one valley = {n_cm3:.3e} cm^-3")
print(f"assumed doping, six valleys = {doping*1e-6:.3e} cm^-3")
print(f"rough masses mt, ml = {m_t:.2f}, {m_l:.2f} electron masses")
print(f"channel count, six valleys over model = {valley_ratio:.2f} (no unit)")
print(f"resistivity if all six valleys conducted alike (four are closed for this metal) = {resistivity(G_atom)/valley_ratio:.2e} ohm cm2")
print(f"rough barrier = {height:.2f} eV, rough permittivity = {eps_r:.1f}")
print(f"depletion width = {width:.1f} angstrom, shifted layers = {len(bend)}")
print(f"largest field = {field*1e-8:.2f} MV/cm")
print(f"resistivity with barrier, one valley = {resistivity(G_bar):.2e} ohm cm2")
print(f"barrier raises resistivity by factor {G_atom/G_bar:.1f}")
print(f"image lowering = {lowering:.3f} eV, maximum at {x_max:.2f} angstrom")
print(f"resistivity with lowered barrier = {resistivity(G_low):.2e} ohm cm2")
print(f"temperature = {T_room:.0f} K, kT = {kT:.5f} eV")
print(f"Fermi level shift at fixed density = {mu:.5f} eV")
print(f"300 K over 0 K conductance, no barrier = {G_room/G_atom:.4f}")
print(f"300 K over 0 K conductance, with barrier = {B_room/G_bar:.4f}")
print("verified")
```

Printed output:

```
lattice constant a = 3.84 angstrom
hoppings tL, tR, tc = 2.0, 0.8, 1.2 eV
site energies epsL, epsR (Fermi level 0) = 7.00, 4.70 eV
band bottoms below Fermi level L, R = 5.0, 0.1 eV
uL, uR, lambda = 1.7500, 2.9375, 0.9000 (no unit)
open window in s = 1.9375 to 2.0000 (no unit)
qL, qR at s=2 = 1.8235, 0.3554 rad
T at s=2.00 = 0.4273 (no unit)
T at s=1.98 = 0.3727 (no unit)
T at s=1.96 = 0.2911 (no unit)
T at s=1.94 = 0.1097 (no unit)
density D(2) = 0.15915 (no unit)
open channels per atom = 0.010026 (no unit)
conductance per atom = 0.003093 x 2e^2/h
mean transmission of open channels = 0.3085 (no unit)
small-pocket estimate = 0.003616 x 2e^2/h
2e^2/h = 7.748092e-05 S
conductance per atom = 2.3968e-07 S
area per atom = 14.746 angstrom^2
contact resistivity = 6.152e-09 ohm cm2
resistivity if all open channels had T=1 = 1.898e-09 ohm cm2
best bond tc from matching = 1.2649 eV
conductance per atom at best bond = 0.003105 x 2e^2/h
equal hoppings t=tc, energy midway between the site energies:
  offset 0.0 t: conductance per atom = 0.63044 x 2e^2/h
  offset 1.0 t: conductance per atom = 0.45353 x 2e^2/h
  offset 2.0 t: conductance per atom = 0.25581 x 2e^2/h
  offset 3.0 t: conductance per atom = 0.08403 x 2e^2/h
  offset 3.9 t: conductance per atom = 0.00137 x 2e^2/h
  offset 4.0 t: conductance per atom = 0.00000 x 2e^2/h
5x5 slab, general case: real space 9.82754, chains 9.82756
5x5 slab, offset 3.6 t: total transmission 0.72325
5x5 slab, offset 4.4 t: total transmission 4.2e-07
effective mass of right band = 0.323 electron masses
electron density, one valley = 2.661e+19 cm^-3
assumed doping, six valleys = 1.597e+20 cm^-3
rough masses mt, ml = 0.19, 0.92 electron masses
channel count, six valleys over model = 6.35 (no unit)
resistivity if all six valleys conducted alike (four are closed for this metal) = 9.68e-10 ohm cm2
rough barrier = 0.60 eV, rough permittivity = 11.7
depletion width = 23.8 angstrom, shifted layers = 6
largest field = 5.88 MV/cm
resistivity with barrier, one valley = 1.48e-07 ohm cm2
barrier raises resistivity by factor 24.1
image lowering = 0.269 eV, maximum at 2.29 angstrom
resistivity with lowered barrier = 2.64e-08 ohm cm2
temperature = 300 K, kT = 0.02585 eV
Fermi level shift at fixed density = -0.00634 eV
300 K over 0 K conductance, no barrier = 0.9845
300 K over 0 K conductance, with barrier = 1.0997
verified
```
